\section*{Question}

A silicon phase grating has period $p=4~\mu$m and bars and gaps of equal width. Its bars shift the phase of 17.5~keV X-rays by $\pi$ and are taken as lossless. A line source stands at a distance $L=1.5$~m upstream, and an analyser grating of period $p_2$ at a distance $d$ downstream. A thin lossless sample touches the upstream side of the phase grating.

(a) Find the distances at which this grating, and a $\pi/2$ grating of the same shape, give fully modulated fringes, and find the fringe periods.
(b) Find the phase of the stepping curve for a sample with phase gradient $d\Phi/dx$.
(c) Find the period $p_0$ of a source grating whose slits give coinciding fringes.
(d) Find the length at which the dark-field signal samples the correlation of the transmitted wave.

Derive the results by two methods, state what each assumes, and evaluate them for the third fringe order and $d\Phi/dx=0.1$~rad/$\mu$m.

\section*{Conventions and result}

The time factor is $e^{-i\omega t}$, and the grating lines run along $y$. The refractive index of the bars is $1-\delta$ with $\delta>0$, so a bar multiplies the wave by $e^{-i\varphi}$. Let $g(x)$ have period $p$, with $g=1$ in the gap $0<x<p/2$ and $g=-1$ on the bar. The transmission is
\begin{equation}
T=a+bg,\qquad a=\tfrac12(1+e^{-i\varphi}),\qquad b=\tfrac12(1-e^{-i\varphi}).
\label{T}
\end{equation}
The sample multiplies the wave by $u=e^{i\Phi}$. A constant gradient deflects it by $\alpha=(\lambda/2\pi)\,d\Phi/dx$, positive towards $+x$. Define
\begin{equation}
M=\frac{L+d}{L},\qquad z=\frac dM,\qquad z_T=\frac{2p^2}{\lambda}.
\label{M}
\end{equation}
Intensities are divided by their mean in the analyser plane. The stepping curve is the flux behind the analyser as a function of its position $x_g$. Its fundamental is proportional to $\cos(2\pi x_g/p_2-\vartheta)$, with $\vartheta=0$ without a sample. The visibility is the amplitude of this fundamental divided by the mean, and the dark-field signal $D$ is the visibility with the sample divided by that without it.

With $m$ an odd positive integer, the result is
\begin{equation}
\begin{aligned}
\varphi=\pi:&\quad z=\frac{mp^2}{8\lambda}=\frac{m z_T}{16},\quad p_2=\frac{Mp}{2};\\
\varphi=\frac{\pi}{2}:&\quad z=\frac{mp^2}{2\lambda}=\frac{m z_T}{4},\quad p_2=Mp;\\
&\vartheta=\frac{2\pi d\alpha}{p_2},\qquad p_0=\frac{p_2L}{d},\qquad \xi=\frac{\lambda d}{p_2}.
\end{aligned}
\label{result}
\end{equation}
Here $\xi$ is the length asked for in (d). For a plane incident wave, $L\to\infty$, $M=1$ and $z=d$.

\section*{First derivation: diffraction orders}

\textbf{Propagation.} Write $T=\sum_n c_n e^{2\pi inx/p}$ and place the source at $x_s$. Behind the grating, order $n$ has the phase
\begin{equation}
\frac{\pi(x-x_s)^2}{\lambda L}+\frac{2\pi\beta_n x}{\lambda},\qquad \beta_n=\alpha+\frac{n\lambda}{p}.
\end{equation}
Completing the square turns this into
\begin{equation}
\frac{\pi(x-x_s+\beta_nL)^2}{\lambda L}+\frac{2\pi\beta_nx_s}{\lambda}-\frac{\pi\beta_n^2L}{\lambda}.
\end{equation}
Each order is thus a paraxial cylindrical wave from a displaced source. Propagation over $d$ replaces $L$ by $L+d=ML$ in the first denominator and multiplies all orders by the same amplitude. Collecting the terms in $n$ gives, up to a common phase factor,
\begin{equation}
\psi=\sum_n c_n e^{-i\pi\lambda zn^2/p^2}e^{2\pi inX/p},\quad
X=\frac{x-\Delta}{M},\quad \Delta=\alpha d-\frac{x_sd}{L}.
\label{orders}
\end{equation}
At $z=z_T$ every factor $e^{-i\pi\lambda zn^2/p^2}$ equals 1, and the grating pattern recurs.

\textbf{The $\pi$ grating.} Here $a=0$, $b=1$ and $T=g$. Since $g(x+p/2)=-g(x)$, only odd $n$ occur, and for these $n^2-1$ is a multiple of 8. At $z=mp^2/(8\lambda)$ with $m$ odd,
\begin{equation}
e^{-i\pi mn^2/8}=e^{-i\pi m/8}(-1)^{(n^2-1)/8}=e^{-i\pi m/8}\sqrt2\cos\frac{\pi n}{4}.
\label{gauss}
\end{equation}
The last step holds because both sides have period 8 in $n$ and agree at $n=1,3,5,7$. The cosine is half the sum of $e^{i\pi n/4}$ and $e^{-i\pi n/4}$, which shift the pattern by $p/8$ to either side. Hence
\begin{equation}
\begin{aligned}
\psi&=\frac{e^{-i\pi m/8}}{\sqrt2}\left[g(X+\tfrac p8)+g(X-\tfrac p8)\right],\\
|\psi|^2&=1+g(X+\tfrac p8)\,g(X-\tfrac p8).
\end{aligned}
\label{pi}
\end{equation}
The intensity is 0 within $p/8$ of each bar edge and 2 elsewhere. Its period is $p/2$ in $X$ and $Mp/2$ in $x$.

\textbf{The $\pi/2$ grating.} The order $n=0$ carries $a$, and the odd orders carry $bg$. At $z=mp^2/(2\lambda)$ each odd order acquires $e^{-i\pi mn^2/2}=(-i)^m$. With $a=(1-i)/2$ and $b=(1+i)/2=ia$,
\begin{equation}
\begin{aligned}
\psi&=a\left[1+i(-i)^m g(X)\right],\\
|\psi|^2&=1+(-1)^{(m-1)/2}g(X).
\end{aligned}
\label{half}
\end{equation}
The intensity again takes the values 0 and 2, now with period $p$ in $X$ and $Mp$ in $x$.

\textbf{Signals.} By \eqref{orders} the sample moves the fringes by $\alpha d$. The stepping curve moves by the same distance, so $\vartheta=2\pi d\alpha/p_2$.

Mutually incoherent source slits add their intensities. A slit displaced by $p_0$ moves the fringes by $-p_0d/L$. A displacement of one period superposes equal patterns, which requires $p_0d/L=p_2$ and gives $p_0=p_2L/d$.

For a scattering sample, let $u$ be a stationary random function with correlation
\begin{equation}
G(s)=\langle u(x-\tfrac s2)\,u^*(x+\tfrac s2)\rangle=\int f(\alpha)\,e^{-2\pi i\alpha s/\lambda}\,d\alpha .
\label{WK}
\end{equation}
By the Wiener--Khinchin theorem $f$ is the normalised angular distribution, and components with different $\alpha$ are uncorrelated. Their fringe patterns, each displaced by $\alpha d$, therefore add in intensity with weight $f$. The fundamental is multiplied by
\begin{equation}
\int f(\alpha)\,e^{-2\pi i\alpha d/p_2}\,d\alpha=G\!\left(\frac{\lambda d}{p_2}\right),\qquad D=|G(\xi)|.
\end{equation}

\section*{Second derivation: the sheared product of the wave}

\textbf{Intensity spectrum.} Let $\psi_0$ be the wave directly behind the grating. The Fresnel integral gives
\begin{equation}
\psi_d(x)=\frac{1}{\sqrt{i\lambda d}}\int\psi_0(y)\,e^{i\pi(x-y)^2/(\lambda d)}\,dy .
\end{equation}
In the Fourier transform of $|\psi_d|^2$, the integral over $x$ fixes the separation of the two source coordinates, $y-y'=-\lambda dq$. With $X$ as their midpoint,
\begin{equation}
\int|\psi_d|^2e^{-2\pi iqx}dx=\int\psi_0\!\left(X-\tfrac s2\right)\psi_0^*\!\left(X+\tfrac s2\right)e^{-2\pi iqX}dX,\quad s=\lambda dq .
\label{shear}
\end{equation}
Insert $\psi_0=u\,T\,e^{i\pi(x-x_s)^2/(\lambda L)}$ with a constant phase gradient in $u$. The phases of the source wave and the sample, together with the Fourier factor, combine to
\begin{equation}
-2\pi q\left[MX+\alpha d-\frac{x_sd}{L}\right].
\label{phase}
\end{equation}
The remaining factor $T(X-s/2)T^*(X+s/2)$ has period $p$, so the spectrum consists of lines at $q_k=k/(Mp)$. The shear at line $k$ is $s_k=k\lambda z/p$, and apart from the displacement phase the normalised coefficients are
\begin{equation}
I_k=\frac1p\int_0^pT\!\left(X-\tfrac{s_k}2\right)T^*\!\left(X+\tfrac{s_k}2\right)e^{-2\pi ikX/p}\,dX .
\label{Ik}
\end{equation}

\textbf{The $\pi$ grating.} The product $g(X-s/2)g(X+s/2)$ has period $p/2$, so $k=2j$. It is unchanged by $s\to-s$ and $s\to s+p$, so $s$ may be replaced by a value $\sigma$ with $0\le\sigma\le p/2$. The product is $-1$ within $\sigma/2$ of each edge and $+1$ elsewhere. For $j\ne0$,
\begin{equation}
I_{2j}=-\frac4p\int_{-\sigma/2}^{\sigma/2}\cos\frac{4\pi jX}{p}\,dX=-\frac{2}{\pi j}\sin\frac{2\pi j\sigma}{p}.
\label{I2}
\end{equation}
For $j=1$ the shear is $2\lambda z/p$, so $|I_2|=(2/\pi)|\sin(4\pi\lambda z/p^2)|$. This is largest at $z=mp^2/(8\lambda)$ with $m$ odd. There $s_{2j}=jmp/4$. Odd $j$ give $\sigma=p/4$, while even $j$ give $\sigma=0$ or $p/2$ and $I_{2j}=0$. These are the Fourier coefficients of $1+g(X-p/8)g(X+p/8)$, a fully modulated pattern of period $p/2$ in $X$.

\textbf{The $\pi/2$ grating.} From \eqref{T}, $a^*b=(i/2)\sin\varphi$. Let $g_k$ be the Fourier coefficients of $g$, which vanish for even $k$. The terms of \eqref{Ik} linear in $g$ give, for odd $k$,
\begin{equation}
I_k=\frac{i\sin\varphi}{2}\left(e^{-i\pi ks_k/p}-e^{i\pi ks_k/p}\right)g_k=g_k\sin\varphi\,\sin\frac{\pi k^2\lambda z}{p^2}.
\label{I1}
\end{equation}
For $\varphi=\pi/2$, $|I_1|$ is largest at $z=mp^2/(2\lambda)$ with $m$ odd. There every odd $k$ gives $I_k=(-1)^{(m-1)/2}g_k$. For even $k$ the shear is a multiple of $p$, the product of the two $g$ factors is 1, and $I_k=0$ unless $k=0$. The intensity is $1+(-1)^{(m-1)/2}g(X)$, with period $p$ in $X$.

\textbf{Signals.} The fundamental fringe has $q=1/p_2$. By \eqref{phase} the sample multiplies it by $e^{-2\pi id\alpha/p_2}$, so $\vartheta=2\pi d\alpha/p_2$. A source displacement $p_0$ multiplies it by $e^{2\pi ip_0d/(Lp_2)}$. This factor first returns to 1 at $p_0=p_2L/d$, where all higher harmonics return to 1 as well.

For a stationary random $u$, averaging \eqref{shear} places the factor $\langle u(X-s/2)u^*(X+s/2)\rangle=G(s)$ before the integral. At $q=1/p_2$ the separation is $s=\lambda d/p_2=\xi$, hence $D=|G(\xi)|$.

\section*{What each route assumes}

Both routes assume monochromatic paraxial waves, a thin sample and a thin, lossless, unbounded grating, a coherent wave from each source point, and mutually incoherent source slits. For the stepping phase both take $d\Phi/dx$ as constant over the field that is read out. For the dark field both take $u$ as stationary with $|u|=1$.

The first route uses the shape of the grating through $g^2=1$ and $g(x+p/2)=-g(x)$. It describes scattering by an angular distribution $f(\alpha)$ and adds the intensities of its uncorrelated components.

The second route uses the positions of the bar edges in \eqref{I2}. It describes scattering by the two-point average $G(s)$ and needs no decomposition into angles.

\section*{Numerical answers}

The wavelength is $\lambda=hc/E=0.708$~\AA, and $z_T=452$~mm. The first distance is $z=28.2$~mm for the $\pi$ grating and $z=113$~mm for the $\pi/2$ grating.

For the $\pi$ grating with $m=3$, $z=84.7$~mm. Solving $z=d/M$ for the analyser distance gives
\begin{equation}
d=\frac{zL}{L-z}=89.8~\mathrm{mm},\qquad M=1.06.
\end{equation}
The remaining answers are
\begin{equation}
\begin{aligned}
p_2&=\frac{Mp}{2}=2.12~\mu\mathrm m, & p_0&=\frac{p_2L}{d}=35.4~\mu\mathrm m,\\
\alpha&=1.13~\mu\mathrm{rad}, & \vartheta&=0.300~\mathrm{rad},\\
\xi&=\frac{\lambda d}{p_2}=3~\mu\mathrm m. &&
\end{aligned}
\end{equation}
Substituting $d=Mz$ and $p_2=Mp/2$ gives $\xi=mp/4$ for the $\pi$ grating, independent of $L$ and $\lambda$. The stepping phase then equals $\vartheta=\xi\,d\Phi/dx$, the phase difference of the sample across the length $\xi$.